# Interstitial Diffusion over Alternating Tetrahedral Sites in 3C-SiC: a numerical check

```python
"""Interstitial hopping between the two tetrahedral sites of 3C-SiC.

Result under test:  D = (d^2/6) H,  H = 2/(1/rate_C + 1/rate_S),  d = sqrt(3) a/4
  a       cubic lattice constant      d       hop length
  rate_C  total escape rate from a carbon-coordinated site (T_C)
  rate_S  total escape rate from a silicon-coordinated site (T_Si)
  H       harmonic mean of the two escape rates,  D  diffusivity
Tests use lengths in units of a; the worked example uses SI inside.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit

# ---------- geometry, found from the atomic positions ----------
cells = np.array(list(itertools.product(range(-2, 4), repeat=3)), float)
fcc_basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
fcc = (cells[:, None, :] + fcc_basis[None, :, :]).reshape(-1, 3)
silicon, carbon = fcc, fcc + 0.25
sites_C, sites_S = fcc + 0.5, fcc + 0.75
site_C, site_S = np.full(3, 0.5), np.full(3, 0.75)


def nearest_shell(origin, points):
    """Vectors from origin to the nearest points, origin itself excluded."""
    vectors = points - origin
    lengths = np.linalg.norm(vectors, axis=1)
    shortest = lengths[lengths > 1e-9].min()
    return vectors[np.abs(lengths - shortest) < 1e-9]


hops = nearest_shell(site_C, sites_S)
back_hops = nearest_shell(site_S, sites_C)
second = nearest_shell(site_C, sites_C)
d = np.linalg.norm(hops[0])
for site, near, far in ((site_C, carbon, silicon), (site_S, silicon, carbon)):
    shell = nearest_shell(site, near)
    assert len(shell) == 4
    assert np.linalg.norm(shell[0]) < np.linalg.norm(nearest_shell(site, far)[0])
assert len(hops) == 4 and len(back_hops) == 4 and len(second) == 12
assert np.isclose(d, np.sqrt(3) / 4)
assert np.allclose(hops.sum(axis=0), 0)
assert np.allclose(hops.T @ hops, 4 * d**2 / 3 * np.eye(3))
assert all(np.min(np.linalg.norm(back_hops + h, axis=1)) < 1e-9 for h in hops)


# ---------- derived formulas ----------
def harmonic_mean(rate_C, rate_S):
    return 2 / (1 / rate_C + 1 / rate_S)


def formula_D(rate_C, rate_S):
    return 3 / 16 * harmonic_mean(rate_C, rate_S) / 6


# ---------- master equation in Fourier space ----------
def generator(k, rate_C, rate_S, bypass=0.0):
    f = np.mean(np.exp(1j * hops @ k))
    g = np.mean(np.exp(1j * second @ k))
    return np.array([[-rate_C + bypass * (g - 1), rate_S * np.conj(f)],
                     [rate_C * f, -rate_S]])


def master_D(rate_C, rate_S, bypass=0.0, direction=(1, 0, 0)):
    unit = np.array(direction, float) / np.linalg.norm(direction)
    k = 0.02 / d * unit
    slowest = np.linalg.eigvals(generator(k, rate_C, rate_S, bypass)).real.max()
    return -slowest / (k @ k)


# tolerance 1e-3 covers the finite wave vector (k d = 0.02)
for ratio in (0.05, 1.0, 7.0, 300.0):
    for direction in ((1, 0, 0), (1, 1, 0), (1, 1, 1), (1, -2, 3)):
        assert np.isclose(master_D(1.0, ratio, direction=direction),
                          formula_D(1.0, ratio), rtol=1e-3)

# ---------- kinetic Monte Carlo, started in equilibrium ----------
rng = np.random.default_rng(7)
walkers, t_end = 20000, 60.0
mc_rates = np.array([1.0, 5.0])
kind = (rng.random(walkers) > mc_rates[1] / mc_rates.sum()).astype(int)
clock, position = np.zeros(walkers), np.zeros((walkers, 3))
while True:
    clock += rng.exponential(size=walkers) / mc_rates[kind]
    alive = clock < t_end
    if not alive.any():
        break
    step = hops[rng.integers(4, size=walkers)] * (1 - 2 * kind)[:, None]
    position[alive] += step[alive]
    kind = 1 - kind
mc_D = np.mean(np.sum(position**2, axis=1)) / (6 * t_end)
mc_formula = formula_D(*mc_rates)
# statistical error of the mean square is about 0.6 percent
assert abs(mc_D / mc_formula - 1) < 0.03

# ---------- transient for a start on one kind of site ----------
for start_C in (0.0, 0.4, 1.0):
    for t in (0.1, 0.7, 3.0):
        rC, rS = 1.0, 4.0
        total, pC = rC + rS, rS / (rC + rS)
        k = np.array([1e-3, 0, 0])
        p_start = np.array([start_C, 1 - start_C])
        char = np.sum(expm(generator(k, rC, rS) * t) @ p_start)
        msd = 3 * 2 * (1 - char.real) / k[0]**2
        jumps = (harmonic_mean(rC, rS) * t + (rC - rS) * (start_C - pC)
                 * (1 - np.exp(-total * t)) / total)
        assert np.isclose(msd, d**2 * jumps, rtol=1e-5)


# ---------- correlation: explicit sum over all jump sequences ----------
def correlation_factor(return_prob, n_jumps=4):
    """Start on T_C; only the exit from T_Si remembers the way in."""
    mean_square = 0.0
    for path in itertools.product(range(4), repeat=n_jumps):
        weight, place = 1.0, np.zeros(3)
        for n, exit_index in enumerate(path):
            if n % 2 == 0:
                weight *= 0.25
                place = place + hops[exit_index]
            else:
                came_back = exit_index == path[n - 1]
                weight *= return_prob if came_back else (1 - return_prob) / 3
                place = place - hops[exit_index]
        mean_square += weight * place @ place
    return mean_square / (n_jumps * d**2)


assert np.isclose(correlation_factor(0.25), 1.0)
for r in (0.0, 0.1, 0.6, 1.0):
    assert np.isclose(correlation_factor(r), 1 + (1 - 4 * r) / 3)

# ---------- extra direct path between T_C sites ----------
for rC, rS, bypass in ((1.0, 3.0, 0.5), (2.0, 0.7, 1.5)):
    expected = formula_D(rC, rS) + rS / (rC + rS) * bypass / 12
    assert np.isclose(master_D(rC, rS, bypass), expected, rtol=1e-3)

# ---------- activation energy is the occupation-weighted barrier ----------
def D_at_beta(beta, E1, E2):
    return master_D(np.exp(-beta * E1), np.exp(-beta * E2))


beta, E1, E2, db = 8.0, 1.0, 0.8, 1e-3
slope = -(np.log(D_at_beta(beta + db, E1, E2))
          - np.log(D_at_beta(beta - db, E1, E2))) / (2 * db)
g1, g2 = np.exp(-beta * E1), np.exp(-beta * E2)
weighted = (g2 * E1 + g1 * E2) / (g1 + g2)
assert np.isclose(slope, weighted, rtol=1e-4)

# ---------- worked example: rough, round parameters ----------
eV, kB, h = const.e, const.k, const.h
a, T, nu = 0.436e-9, 1800.0, 1e13
E_C, E_S = 3.0, 1.2


def rates(temperature):
    kT_here = kB * temperature / eV
    return 4 * nu * np.exp(-E_C / kT_here), 4 * nu * np.exp(-E_S / kT_here)


kT = kB * T / eV
rate_C, rate_S = rates(T)
H = harmonic_mean(rate_C, rate_S)
p_S = rate_C / (rate_C + rate_S)
D = a**2 * formula_D(rate_C, rate_S)
assert np.isclose(D, a**2 * master_D(rate_C, rate_S), rtol=1e-3)
arithmetic_error = (rate_C + rate_S) / 2 / H

# walk on the T_C lattice alone, valid because T_Si is left quickly
pairs = (hops[:, None, :] - hops[None, :, :]).reshape(-1, 3)
pair_length = np.linalg.norm(pairs, axis=1)
return_fraction = np.mean(pair_length < 1e-9)
long_hop = pair_length.max()
assert np.allclose(pair_length[pair_length > 1e-9], long_hop)
D_fcc = rate_C * (1 - return_fraction) * (long_hop * a)**2 / 6
assert np.isclose(D_fcc, a**2 * master_D(rate_C, rate_S), rtol=1e-3)

# ---------- neglected effects for the same numbers ----------
# memory_bound is the chance that a thermalised atom leaves T_Si within the
# memory time; a fresh arrival still has excess energy and can leave more often,
# so this is no upper bound on the change of D
memory_periods = 10
memory_bound = 1 - np.exp(-rate_S * memory_periods / nu)
extra_barrier = 0.5
bypass_rate = 12 * nu * np.exp(-(E_C + extra_barrier) / kT)
bypass_share = (1 - p_S) * bypass_rate * a**2 / 12 / D
u = h * nu / (kB * T)
tunnel = sum(quad(lambda x: np.exp(-x) * expit(2 * np.pi * x / u), lo, hi,
                  epsabs=1e-12)[0] for lo, hi in ((-5, 0), (0, 5), (5, 50)))
assert np.isclose(tunnel, 1 + u**2 / 24, atol=1e-4)
expansion = 5e-6
expansion_effect = (1 + expansion * (T - 300))**2 - 1
barrier_error = 0.1
barrier_factor = np.exp(barrier_error / kT)

# Fermi level with fully ionised acceptors (rough band parameters)
gap, mass_e, mass_h, acceptors = 1.7, 0.7, 1.2, 1e26


def band_density(mass):
    return 2 * (2 * np.pi * mass * const.m_e * kB * T / h**2)**1.5


def carriers(mass, eta):
    integral = quad(lambda x: 2 * x**2 * expit(eta - x**2), 0, 9)[0]
    return band_density(mass) * 2 / np.sqrt(np.pi) * integral


fermi = brentq(lambda e: carriers(mass_h, -e / kT)
               - carriers(mass_e, (e - gap) / kT) - acceptors, -0.5, gap)
n_i = np.sqrt(band_density(mass_e) * band_density(mass_h)) * np.exp(-gap / 2 / kT)
holes = acceptors / 2 + np.sqrt(acceptors**2 / 4 + n_i**2)
assert abs(fermi - kT * np.log(band_density(mass_h) / holes)) < 0.15 * kT
level_needed = fermi + kT * np.log(10)

# ---------- output ----------
print("INPUTS (rough, round)")
print(f"lattice constant a              {a*1e9:.3f} nm")
print(f"barrier out of T_C              {E_C:.1f} eV")
print(f"barrier out of T_Si             {E_S:.1f} eV")
print(f"attempt frequency per path      {nu/1e12:.0f} THz")
print(f"temperature                     {T:.0f} K")
print("RESULTS")
print(f"hop length d                    {d*a*1e9:.4f} nm")
print(f"thermal energy kT               {kT:.4f} eV")
print(f"escape rate from T_C            {rate_C:.3e} 1/s")
print(f"escape rate from T_Si           {rate_S:.3e} 1/s")
print(f"mean stay on T_C                {1/rate_C:.3e} s")
print(f"mean stay on T_Si               {1/rate_S:.3e} s")
print(f"occupation of T_Si              {p_S:.3e}")
print(f"harmonic mean H                 {H:.3e} 1/s")
print(f"diffusivity D                   {D*1e4:.3e} cm2/s")
print(f"diffusivity D (converted)       {D:.3e} m2/s")
print(f"rms displacement in 1 s         {np.sqrt(6*D)*1e9:.1f} nm")
print(f"arithmetic mean overstates D by {arithmetic_error:.3e} times")
print(f"double hops that return         {return_fraction:.2f}")
print(f"T_C to T_C hop length           {long_hop*a*1e9:.4f} nm")
print(f"D from T_C-only walk            {D_fcc*1e4:.3e} cm2/s")
for temp in (1400, 1600, 1800, 2000):
    print(f"D at {temp} K                     "
          f"{a**2*formula_D(*rates(temp))*1e4:.3e} cm2/s")
print("D / (d^2 rate_C / 6) from the master equation")
for ratio in (0.1, 1, 3, 10, 100):
    print(f"  rate_S/rate_C = {ratio:<5}         "
          f"{master_D(1.0, ratio)*6/d**2:.3f}")
print("CHECKS")
print(f"Monte Carlo D / formula D       {mc_D/mc_formula:.4f}")
print(f"test barriers, 1/kT             {E1:.1f}, {E2:.1f} eV, {beta:.0f} 1/eV")
print(f"activation energy, numerical    {slope:.4f} eV")
print(f"activation energy, weighted     {weighted:.4f} eV")
print("NEGLECTED EFFECTS")
print(f"assumed memory time             {memory_periods} periods")
print(f"thermal exit within memory time {memory_bound*100:.2f} %")
print(f"short cut, assumed extra barrier {extra_barrier:.1f} eV")
print(f"short cut adds to D             {bypass_share*100:.1f} %")
print(f"saddle tunnelling (10 THz) adds {(tunnel-1)*100:.2f} %")
print(f"assumed linear expansion        {expansion:.0e} 1/K")
print(f"thermal expansion adds          {expansion_effect*100:.2f} %")
print(f"barrier error of {barrier_error:.1f} eV: factor {barrier_factor:.2f}")
print(f"assumed gap at 1800 K           {gap:.1f} eV")
print(f"assumed masses (e, h)           {mass_e:.1f}, {mass_h:.1f} m_e")
print(f"assumed acceptor density        {acceptors*1e-6:.0e} 1/cm3")
print(f"intrinsic carrier density       {n_i*1e-6:.2e} 1/cm3")
print(f"Fermi level above valence edge  {fermi:.3f} eV")
print(f"level needed for <10 % next charge state {level_needed:.3f} eV")
print("success")
```

It prints:

```
INPUTS (rough, round)
lattice constant a              0.436 nm
barrier out of T_C              3.0 eV
barrier out of T_Si             1.2 eV
attempt frequency per path      10 THz
temperature                     1800 K
RESULTS
hop length d                    0.1888 nm
thermal energy kT               0.1551 eV
escape rate from T_C            1.594e+05 1/s
escape rate from T_Si           1.747e+10 1/s
mean stay on T_C                6.274e-06 s
mean stay on T_Si               5.725e-11 s
occupation of T_Si              9.125e-06
harmonic mean H                 3.188e+05 1/s
diffusivity D                   1.894e-11 cm2/s
diffusivity D (converted)       1.894e-15 m2/s
rms displacement in 1 s         106.6 nm
arithmetic mean overstates D by 2.740e+04 times
double hops that return         0.25
T_C to T_C hop length           0.3083 nm
D from T_C-only walk            1.894e-11 cm2/s
D at 1400 K                     7.540e-14 cm2/s
D at 1600 K                     1.688e-12 cm2/s
D at 1800 K                     1.894e-11 cm2/s
D at 2000 K                     1.310e-10 cm2/s
D / (d^2 rate_C / 6) from the master equation
  rate_S/rate_C = 0.1           0.182
  rate_S/rate_C = 1             1.000
  rate_S/rate_C = 3             1.500
  rate_S/rate_C = 10            1.818
  rate_S/rate_C = 100           1.980
CHECKS
Monte Carlo D / formula D       0.9839
test barriers, 1/kT             1.0, 0.8 eV, 8 1/eV
activation energy, numerical    0.9664 eV
activation energy, weighted     0.9664 eV
NEGLECTED EFFECTS
assumed memory time             10 periods
thermal exit within memory time 1.73 %
short cut, assumed extra barrier 0.5 eV
short cut adds to D             15.9 %
saddle tunnelling (10 THz) adds 0.30 %
assumed linear expansion        5e-06 1/K
thermal expansion adds          1.51 %
barrier error of 0.1 eV: factor 1.91
assumed gap at 1800 K           1.7 eV
assumed masses (e, h)           0.7, 1.2 m_e
assumed acceptor density        1e+20 1/cm3
intrinsic carrier density       1.35e+18 1/cm3
Fermi level above valence edge  0.234 eV
level needed for <10 % next charge state 0.591 eV
success
```
